# Why steady diffusion need not minimize entropy production

**Q:** I work on dry oxidation of silicon. Oxygen molecules dissolve at the gas side of the oxide, diffuse through it, and react at the silicon. I have been told that a steady state minimizes entropy production. Can I use that to find the oxygen profile?

**A:** Let us calculate the entropy production and see. I take a layer $0<x<L$ at one temperature $T$, with $x=0$ at the silicon and $x=L$ at the gas side. The concentrations at the two faces are held at $c_0$ and $c_1>c_0$. The oxide is a fixed frame, and oxygen is an ideal dilute solute in it:
$$\mu=\mu^\circ+kT\ln c,\qquad \mu'=kT\,\frac{c'}{c}.$$
A prime means $\partial/\partial x$. Each molecule drifts with a velocity proportional to the force $-\mu'$, and the factor is $D/kT$ with constant $D$. The flux is this velocity times $c$:
$$J=-\Lambda\mu',\qquad \Lambda=\frac{Dc}{kT},\qquad\text{so}\qquad J=-Dc'.$$
The Onsager coefficient $\Lambda$ is thus proportional to concentration, although $D$ is constant.

A molecule that moves by $dx$ changes its chemical potential by $\mu'dx$. At constant temperature the free energy lost, divided by $T$, is the entropy produced. The production per volume and time is therefore $-J\mu'/T$, and per area of layer it is
$$P=\frac1T\int_0^L\Lambda\mu'^2dx=\frac1T\int_0^L\frac{Dc}{kT}\,(kT)^2\frac{c'^2}{c^2}\,dx=kD\int_0^L\frac{c'^2}{c}\,dx .$$
This counts diffusion inside the layer, not the reactions at its faces.

**Q:** What does the ordinary steady solution give?

**A:** Conservation says $\partial c/\partial t=-J'=Dc''$. In the steady state $c''=0$, so $c$ is linear with slope $(c_1-c_0)/L$. One factor $c'$ in $P$ is then a constant and comes out of the integral:
$$P_s=kD\,\frac{c_1-c_0}{L}\int_0^L\frac{c'}{c}\,dx=\frac{kD(c_1-c_0)}{L}\,a,\qquad a=\ln\frac{c_1}{c_0}.$$
Since $kTa$ is the difference $\Delta\mu$ between the faces, this says $TP_s=|J|\Delta\mu$.

For numbers, take $T=1273$ K, $L=1000$ nm, $D=7\times10^{-9}$ cm²/s, $c_0=3\times10^{15}$ cm⁻³ and $c_1=4.8\times10^{16}$ cm⁻³. The ratio is 16 and $a=2.773$. Then
$$|J|=\frac{7\times10^{-9}\times4.5\times10^{16}}{10^{-4}}=3.15\times10^{12}\ \text{cm}^{-2}\text{s}^{-1},$$
and $P_s=k|J|a=120.6$ pW K⁻¹ cm⁻². Multiplied by $T$, this is a dissipated power of 0.1535 µW/cm².

**Q:** Can another profile with the same end concentrations do better?

**A:** Put $u=\sqrt c$. Then $c'=2uu'$ and $c'^2/c=4u'^2$, so that
$$P=4kD\int_0^Lu'^2dx .$$
Let $u_0=\sqrt{c_0}$, $u_1=\sqrt{c_1}$ and $\Delta u=u_1-u_0$. Write any trial profile as a straight line in $u$ plus a deviation, $u=u_0+\Delta u\,x/L+\eta$, with $\eta=0$ at both faces. Squaring the derivative gives
$$\int_0^Lu'^2dx=\frac{(\Delta u)^2}{L}+\frac{2\Delta u}{L}\int_0^L\eta'dx+\int_0^L\eta'^2dx .$$
The middle integral is $\eta(L)-\eta(0)=0$. Hence
$$P=P_{\min}+4kD\int_0^L\eta'^2dx,\qquad P_{\min}=\frac{4kD(\Delta u)^2}{L}.$$
The excess is never negative, and it vanishes only if $\eta$ is constant, which means zero. The minimizer is unique, and in it the square root of the concentration is linear, not the concentration.

**Q:** How much lower is it?

**A:** Use $c_1-c_0=(u_1-u_0)(u_1+u_0)$ and $u_1/u_0=e^{a/2}$:
$$\frac{P_s}{P_{\min}}=\frac a4\,\frac{u_1+u_0}{u_1-u_0}=\frac a4\,\frac{e^{a/2}+1}{e^{a/2}-1}=\frac a4\coth\frac a4 .$$
The last step multiplies numerator and denominator by $e^{-a/4}$. In the example $u_1/u_0=4$, so the ratio is $(2.773/4)(5/3)=1.155$. The minimum is 104.4 pW K⁻¹ cm⁻², and the steady state lies 15.5% above it.

For weak driving, $y\coth y\approx1+y^2/3$ gives
$$\frac{P_s}{P_{\min}}\approx1+\frac{a^2}{48}.$$
At a concentration ratio of 2 the excess is only 1.0%. At a ratio of 100 it is 41%. If $c_0\to0$ with $c_1$ fixed, $P_{\min}$ tends to $4kDc_1/L$, while $P_s$ grows without limit as $\ln(c_1/c_0)$. The steady profile must then push a finite flux through a region with almost no carriers, which takes a very large force per molecule.

**Q:** Could the oxide simply settle into the cheaper profile?

**A:** No, because that profile does not conserve solute at steady concentration. With $u'=\Delta u/L$,
$$J=-2Duu'=-\frac{2D\,\Delta u}{L}\,u,\qquad \frac{\partial c}{\partial t}=-J'=2D\left(\frac{\Delta u}{L}\right)^2>0 .$$
The flux magnitude is proportional to $u$. In the example $5.04\times10^{12}$ cm⁻² s⁻¹ enters at the gas side, but only $1.26\times10^{12}$ leaves at the silicon. The difference, $3.78\times10^{12}$, spread over $10^{-4}$ cm, fills the layer at $3.78\times10^{16}$ cm⁻³ s⁻¹. To hold this profile you would need a sink removing oxygen at that rate throughout the oxide.

The filling goes on until $c$ is linear. With $s=x/L$, the gap to be filled is
$$c_s-c_{\min}=u_0^2+(u_1^2-u_0^2)s-(u_0+\Delta u\,s)^2 .$$
The constants cancel. The terms in $s$ leave $(u_1^2-u_0^2-2u_0\Delta u)s=(\Delta u)^2s$, so
$$c_s-c_{\min}=(\Delta u)^2s(1-s).$$
At mid-layer the minimizer has $1.875\times10^{16}$ cm⁻³ and the steady state $2.55\times10^{16}$ cm⁻³.

**Q:** Then where does the minimum principle go wrong? It must hold under some condition.

**A:** Vary $\mu$ by a small $\delta\mu$ that vanishes at the faces. Both the force and the coefficient in $P$ respond:
$$\delta P=\frac1T\int_0^L\left[2\Lambda\mu'\,\delta\mu'+\frac{d\Lambda}{d\mu}\,\mu'^2\,\delta\mu\right]dx .$$
At the steady state $\Lambda\mu'=-J$ is constant. The first term is then $-2J\int\delta\mu'dx=0$. The second remains:
$$\delta P=\frac1T\int_0^L\frac{d\Lambda}{d\mu}\,\mu'^2\,\delta\mu\,dx .$$
If $\Lambda$ does not depend on $\mu$, this vanishes. Because $P$ is then a positive quadratic form in $\mu'$, the steady state is the minimum. That is the condition for the principle; $\Lambda$ may still vary with position. Conversely, suppose $\Lambda$ is positive and depends smoothly on $\mu$ alone. A driven steady state has $\mu'\neq0$ everywhere, so $\delta P$ vanishes for every $\delta\mu$ only if $d\Lambda/d\mu=0$ over the whole range of $\mu$ in the layer.

For our solute $d\Lambda/d\mu=\Lambda/kT$ and $\delta\mu=kT\,\delta c/c$. Substitution gives
$$\delta P=\frac1T\int_0^L\frac{Dc}{(kT)^2}\,(kT)^2\frac{c'^2}{c^2}\,kT\frac{\delta c}{c}\,dx=kD\int_0^L\left(\frac{c'}{c}\right)^2\delta c\,dx .$$
Remove a little solute from the interior and $P$ falls to first order. The rearranged forces cost nothing at this order, while there are fewer carriers to dissipate.

As an illustration, take a dip $\delta c=-\varepsilon\sin(\pi x/L)$ with $\varepsilon=3\times10^{14}$ cm⁻³. Numerical integration of this formula gives $-1.21$ pW K⁻¹ cm⁻². The full functional changes by $-1.19$, and the difference comes from higher orders in $\varepsilon$.

**Q:** Can you isolate the response of the coefficient, so that I can see it is the cause?

**A:** Freeze it. Replace $\Lambda$ by its steady profile $\Lambda_s(x)=Dc_s(x)/kT$ and do not let it change while $\mu$ is varied. Stationarity now requires $(\Lambda_s\mu')'=0$, so $c_s\mu'$ is constant. The potential $\mu^\circ+kT\ln c_s$ satisfies this and has the right end values. The minimum is now the steady state.

I also minimized the functional numerically. The layer was cut into 80 cells, and the values of $\mu$ at the cell boundaries were varied with the ends fixed at a ratio of 16. The largest cell flux divided by the smallest came out as follows:

| Onsager coefficient | Flux ratio |
|---|---|
| constant | 1.000 |
| frozen at the steady profile | 1.000 |
| free to follow $c$ | 3.908 |

A ratio of 1 means a steady state. The last entry is slightly below the face-to-face value $u_1/u_0=4$ because cell fluxes belong to cell centres. There $u/u_0$ runs from $1+3/160$ to $4-3/160$, whose ratio is 3.908.

The frozen calculation does not rescue the principle as a way to find an unknown profile. You must already know $c_s$ to write down $\Lambda_s$, or iterate until the assumed and resulting profiles agree. Plain iteration, started from a linear $\mu$, converges at a concentration ratio of 16, but not at every ratio. Linearized about the steady profile, one step multiplies the error modes by factors of size $a/(2\pi m)$, $m=1,2,\dots$, so the iteration becomes unstable above $a=2\pi$, a ratio of about 535. On 2000 cells it converges at a ratio of 500 and does not settle at 600 or 1000. A mesh as coarse as 80 cells can hide this and still converge at 1000. The constant-coefficient row describes a different material: with an ideal solute, constant $\Lambda$ would require $D$ to vary as $1/c$.

**Q:** Suppose I could prepare the square-root profile and then let go, with the face concentrations still held. Would the entropy production rise?

**A:** It has to end higher, at $P_s$. To see what drives it, differentiate $P$ in time:
$$\frac{dP}{dt}=\frac2T\int_0^L\Lambda\mu'\,\frac{\partial\mu'}{\partial t}\,dx+\frac1T\int_0^L\frac{\partial\Lambda}{\partial t}\,\mu'^2dx .$$
Integrate the first term by parts. The boundary term vanishes because $\mu$ is held at the faces. Then use $(\Lambda\mu')'=-J'=\partial c/\partial t$ and $\partial\mu/\partial t=(kT/c)\,\partial c/\partial t$. In the second term use $\partial\Lambda/\partial t=(D/kT)\,\partial c/\partial t$. The result is
$$\frac{dP}{dt}=-2k\int_0^L\frac1c\left(\frac{\partial c}{\partial t}\right)^2dx+kD\int_0^L\frac{\partial c}{\partial t}\left(\frac{c'}{c}\right)^2dx .$$
The first part, due to changing forces, is never positive. With constant $\Lambda$ it would stand alone, and $P$ would fall towards its minimum. The second part, due to the changing coefficient $\Lambda$, is positive while the layer fills. I call it the mobility part, although the mobility $D/kT$ of a single molecule stays constant: it is the number of carriers that grows.

I solved $\partial c/\partial t=Dc''$ on 400 intervals, using the matrix exponential to step in time. At 0.1 s the force part is $-41.9$ and the mobility part $+98.7$, both in pW K⁻¹ cm⁻² s⁻¹. Their sum, $+56.8$, is the rate at which $P$ is rising. The slowest deviation from the steady profile decays with the time constant $L^2/(\pi^2D)=0.145$ s, and the course is:

| $t$ (s) | $P$ (pW K⁻¹ cm⁻²) | $F$ (10⁹ eV/cm²) |
|---|---|---|
| 0 | 104.4 | 6.73 |
| 0.05 | 106.5 | 3.21 |
| 0.1 | 109.3 | 1.57 |
| 0.2 | 114.2 | 0.385 |
| 0.5 | 119.7 | 0.006 |

**Q:** What is $F$? And does a rising entropy production not offend the second law?

**A:** The second law forbids a negative production, and $P>0$ for both profiles. It does not say that $P$ must decrease. What does decrease here is a measure of distance from the steady state:
$$F=kT\int_0^L\left[c\ln\frac{c}{c_s}-c+c_s\right]dx .$$
With $w=c/c_s$ the bracket is $c_s(w\ln w-w+1)$, which is zero at $w=1$ and positive otherwise. The derivative of the bracket with respect to $c$ is $\ln w$, so
$$\frac{dF}{dt}=kTD\int_0^L c''\ln w\,dx=-kTD\int_0^L c'\,\frac{w'}{w}\,dx .$$
The boundary term is absent because $w=1$ at the faces. Insert $c'=c_sw'+c_s'w$:
$$\frac{dF}{dt}=-kTD\int_0^L\frac{c_sw'^2}{w}\,dx-kTD\,c_s'\int_0^Lw'dx .$$
Here $c_s'$ is constant and could be taken outside. The last integral is $w(L)-w(0)=0$. Therefore $dF/dt\le0$, with equality only when $w=1$ throughout. This holds at any driving strength within the model, and it guarantees the approach to the linear profile that minimum entropy production fails to select.

**Q:** If my concentration difference is small, may I still use the minimum principle?

**A:** As an approximation, yes. For small $a$, $\Delta u\approx\bar u\,a/2$, where $\bar u^2=\bar c$ is a mean concentration. The greatest gap between the profiles is $(\Delta u)^2/4\approx\bar c\,a^2/16$. At a concentration ratio of 2, $a=0.693$, and this is about 3% of $\bar c$. The relative excess in $P$ is smaller, $a^2/48$, or 1%. Since $P$ itself is proportional to $a^2$ at fixed $\bar c$, the absolute excess is of order $a^4$. The principle is thus a leading-order statement near equilibrium. What must be small is $\Delta\mu/kT$, not the flux in any absolute sense.

**Q:** How close is all this to my oxide?

**A:** The inputs are rough typical values for dry oxidation near 1273 K. With roughly $2.2\times10^{22}$ SiO₂ units per cm³, each needing one O₂, the steady flux gives a growth rate of 5.2 nm/h. That is a reasonable size for an oxide this thick. The dissolved fraction is about $2\times10^{-6}$, which supports the dilute limit. The interface moves at about $2\times10^{-6}$ of the speed $D/L$, so it is nearly stationary during relaxation. Taking roughly 9 eV of heat per O₂ and a conductivity of 0.02 W cm⁻¹ K⁻¹, the temperature drop across the oxide is only about $2\times10^{-8}$ K, even if all this heat leaves through the oxide.

The assumption your oxide breaks most plainly is the held concentration at the silicon. There a reaction consumes oxygen, at a rate I take as proportional to the local concentration. The constant that matches the steady flux is $3.15\times10^{12}/3\times10^{15}=1.05\times10^{-3}$ cm/s. The steady profile, and the factor 1.155 at fixed end values, are then unchanged, but the relaxation is not. The square-root profile initially delivers less oxygen to the silicon than the reaction consumes. In the same numerical scheme the concentration there dips to $2.0\times10^{15}$ cm⁻³, a third below its steady value, and $P$ peaks at 121.6 pW K⁻¹ cm⁻², about 0.9% above $P_s$. The reaction also dissipates. With a rough free-energy drop of 7 eV per O₂ against $\Delta\mu=0.304$ eV, it produces roughly 20 times as much entropy as the diffusion does in the steady state. Our $P$ is therefore a small part of the total for the oxidizing wafer.

**Q:** Does the argument survive when several species diffuse and drag one another?

**A:** Yes, in the same form. Let $J_i=-\sum_j\Lambda_{ij}\mu_j'$, with $\Lambda_{ij}=\Lambda_{ji}$ and all end potentials held. Then $P=(1/T)\int\sum_{ij}\Lambda_{ij}\mu_i'\mu_j'\,dx$. Varying the two forces gives equal terms, by the symmetry, and together they are $-(2/T)\int\sum_iJ_i\,\delta\mu_i'\,dx$. This vanishes when every $J_i$ is constant and no species reacts inside the layer. There remains
$$\delta P=\frac1T\int_0^L\sum_{ijk}\frac{\partial\Lambda_{jk}}{\partial\mu_i}\,\mu_j'\mu_k'\,\delta\mu_i\,dx .$$
Onsager symmetry, constant fluxes and held end potentials together remove the force part, but they do nothing to the dependence of the coefficients on composition. To find your profiles, solve the conservation laws $J_i'=0$. Minimizing $P$ gives the same answer only when this remaining term vanishes.
